# Free and clamped pyroelectric coefficients of a wurtzite crystal, part 2

A polar wurtzite crystal such as gallium nitride changes its bound charge when heated. The problem is how the response of a freely expanding crystal follows from that of one held at fixed size. A slab cut perpendicular to axis 3, [0001], has electrodes on its basal faces joined by a wire, so its field is zero. A meter in the wire records the change of $P_3A$, where $P_3$ is the axial polarization and $A$ the face area, initially $A_0$. With $T$ the temperature,

$$D=\frac{P_3A}{A_0},\qquad p=\frac{dD}{dT}.$$

The strains $\varepsilon_1,\varepsilon_2$ (in-plane) and $\varepsilon_3$ (axial) are measured from the stress-free state at $T_0$. The constants $e_{31}=e_{32}$ and $e_{33}$ give the change of $D$ per unit strain at fixed temperature and zero field, with internal positions relaxed. The free expansion coefficients are $\alpha_a$ (in-plane) and $\alpha_c$ (axial). The first half found, with $p_{\rm cl}$ the coefficient at fixed strain and $p_{\rm free}$ the stress-free one,

$$dD=p_{\rm cl}\,dT+e_{31}(d\varepsilon_1+d\varepsilon_2)+e_{33}\,d\varepsilon_3,$$

$$p_{\rm free}=p_{\rm cl}+2e_{31}\alpha_a+e_{33}\alpha_c.$$

It began with a slab gripped against in-plane strain but free to lengthen, at the rate $d\varepsilon_3/dT=\beta$.

The hexagonal cell has edge $a$ (initially $a_0$), height $c$ and volume $\sqrt3a^2c/2$; $u$ is the height of the anion above its cation in units of $c$.

The model crystal has fixed point charges, unequal axial and basal bonds, and a vibrational quantum of 60 meV for each bond at its rest length. Its polarization is counted from $u=3/8$. At $T_0=300$ K it has $P_3=-0.0124$, $e_{31}=-0.612$ and $e_{33}=1.233$ C/m², $\alpha_a=5.68\times10^{-6}$ and $\alpha_c=4.59\times10^{-6}$ K$^{-1}$, and $p_{\rm cl}=3.85$ and $p_{\rm free}=2.55$ µC/(m² K).

### Using the current area

The area grows as $A=A_0(1+\varepsilon_1)(1+\varepsilon_2)$, so the dipole per current volume is

$$P_3=\frac{D}{(1+\varepsilon_1)(1+\varepsilon_2)}.$$

Differentiate with respect to $\varepsilon_1$ and then set the strains to zero, where $D=P_3$:

$$\frac{\partial P_3}{\partial\varepsilon_1}=\frac{\partial D}{\partial\varepsilon_1}-D=e_{31}-P_3.$$

This derivative is called the improper constant, and $e_{31}$ as used here is the proper one. The axial strain does not enter the area, so $\partial P_3/\partial\varepsilon_3=e_{33}$ in both conventions. At fixed strain the area is fixed, so the clamped coefficient is also common to both. Repeating the substitution of the free strains gives

$$\frac{dP_3}{dT}=p_{\rm cl}+2(e_{31}-P_3)\alpha_a+e_{33}\alpha_c=p_{\rm free}-2\alpha_aP_3.$$

Either convention is consistent by itself. Combining $dP_3/dT$ with the proper constant leaves an error of magnitude $2\alpha_a|P_3|$. In the model crystal $P_3=-0.0124$ C/m² and $\alpha_a=5.68\times10^{-6}$ K$^{-1}$, so the correction $-2\alpha_aP_3$ is $+0.14$ µC/(m² K). Added to 2.55 it gives 2.69, the value found by differentiating the polarization directly.

There is a stronger reason to use $D$. In a periodic crystal the value of $P_3$ depends on which charges are grouped into one cell. Regrouping one elementary charge $e$ by a cell height $c$ changes the dipole by $ec$. Dividing by the cell volume changes the polarization by

$$\Delta P_3=\frac{ec}{\sqrt3a^2c/2}=\frac{2e}{\sqrt3a^2}.$$

For $a=3.19$ Å this is 1.82 C/m². Since $a$ changes during expansion, the shift changes too, and $dP_3/dT$ acquires the term $-2\alpha_a\Delta P_3$. With $\alpha_a=4.0\times10^{-6}$ K$^{-1}$ its magnitude is 14.5 µC/(m² K), larger than the free coefficient in either example of these notes.

The meter cannot depend on bookkeeping. In $D$ the same regrouping adds $\Delta P_3A/A_0=2e/(\sqrt3a_0^2)$, because $A/A_0=a^2/a_0^2$. This is a constant and has no derivative. The formula with proper constants is therefore free of the ambiguity.

### The same result from entropy

The charge response can also be obtained without changing the temperature, by applying a voltage and finding the change of entropy. Let the slab have original thickness $h_0$ and volume $\Omega_0=A_0h_0$. Define $E_0=V/h_0$, the voltage $V$ divided by the original thickness. Moving the charge $A_0\,dD$ through the voltage does the work

$$V A_0\,dD=E_0h_0A_0\,dD=\Omega_0E_0\,dD.$$

With stresses $\sigma_j$, defined per original area and conjugate to the normal strains, and with entropy $S$, the free energy changes by

$$dF=-S\,dT+\Omega_0E_0\,dD+\Omega_0\sum_{j=1}^3\sigma_j\,d\varepsilon_j.$$

The experiment controls the voltage and the stress, so subtract the corresponding products and define $G=F-\Omega_0E_0D-\Omega_0\sum_j\sigma_j\varepsilon_j$. The terms in $dD$ and $d\varepsilon_j$ cancel, leaving

$$dG=-S\,dT-\Omega_0D\,dE_0-\Omega_0\sum_j\varepsilon_j\,d\sigma_j.$$

The mixed second derivatives of $G$ with respect to $T$ and $E_0$ must agree. At zero stress this gives

$$p_{\rm free}=\frac1{\Omega_0}\left(\frac{\partial S}{\partial E_0}\right)_{T,\sigma=0}.$$

If the strains are held instead, the potential is $\Phi=F-\Omega_0E_0D$, and the same step gives $p_{\rm cl}=\Omega_0^{-1}(\partial S/\partial E_0)_{T,\varepsilon}$. The vacuum part of the displacement does not affect either coefficient, since it is proportional to $E_0$ and its temperature derivative vanishes at $E_0=0$.

The relation between the two coefficients can now be derived again. In a stress-free crystal the field causes strains $d\varepsilon_j=d_j\,dE_0$, and the entropy depends on strain:

$$p_{\rm free}=p_{\rm cl}+\frac1{\Omega_0}\sum_j\left(\frac{\partial S}{\partial\varepsilon_j}\right)_{T,E_0}d_j.$$

From $\Phi$, $\partial S/\partial\varepsilon_j=-\Omega_0\,\partial\sigma_j/\partial T$ at fixed strain. Heating a held crystal produces the stress that would cancel its free expansion, $\partial\sigma_j/\partial T=-\sum_kC_{jk}\alpha_k$, where $C_{jk}$ are the elastic constants at fixed temperature and field. Hence

$$p_{\rm free}=p_{\rm cl}+\sum_{j,k}d_jC_{jk}\alpha_k.$$

Also from $\Phi$, $\partial\sigma_k/\partial E_0=-\partial D/\partial\varepsilon_k=-e_{3k}$ at fixed strain. Zero stress in a field then requires $\sum_jC_{kj}d_j-e_{3k}=0$. Since $C_{jk}=C_{kj}$, the double sum becomes $\sum_ke_{3k}\alpha_k$, which is $2e_{31}\alpha_a+e_{33}\alpha_c$. The heating experiment and the voltage experiment give the same expansion terms.

For the model crystal at 300 K, fields of $\pm0.01$ MV/cm were applied. The entropy changes give 2.55 µC/(m² K) at zero stress and 3.85 at fixed strain, equal to the values from heating at the stated precision.

### A film on a substrate

Device layers are seldom free in the plane. Let a thin film follow a thick substrate whose in-plane expansion coefficient is $\alpha_s$, with the top of the film free. Then $\varepsilon_1=\varepsilon_2=\alpha_s\Delta T$ and $\sigma_3=0$. Stress arises from the difference between the actual strain and the free thermal strain:

$$0=2C_{13}(\alpha_s-\alpha_a)\Delta T+C_{33}(\varepsilon_3-\alpha_c\Delta T).$$

Solving for the axial strain,

$$\frac{\varepsilon_3}{\Delta T}=\alpha_c+2\frac{C_{13}}{C_{33}}(\alpha_a-\alpha_s).$$

Insert both strains into $dD$:

$$p_{\rm film}=p_{\rm cl}+2e_{31}\alpha_s+e_{33}\left[\alpha_c+2\frac{C_{13}}{C_{33}}(\alpha_a-\alpha_s)\right].$$

For $\alpha_s=\alpha_a$ this returns $p_{\rm free}$. For $\alpha_s=0$ it describes the gripped slab at the start of the first half, with $\beta=\alpha_c+2(C_{13}/C_{33})\alpha_a$. Subtracting the free coefficient gives

$$p_{\rm film}-p_{\rm free}=2(\alpha_a-\alpha_s)\left(e_{33}\frac{C_{13}}{C_{33}}-e_{31}\right).$$

With $e_{31}<0$ and positive $e_{33}$, $C_{13}$ and $C_{33}$, a substrate that expands less than the film raises the coefficient.

The model crystal has $C_{13}=63.7$ and $C_{33}=351$ GPa. For $\alpha_s=\alpha_a/2$ the three contributions are 3.85, $-3.48$ and 6.93 µC/(m² K), with sum 7.3. Direct heating of the model film also gives 7.3. The substrate has nearly tripled the free value, because the in-plane and axial terms no longer nearly cancel.

### Gallium nitride from 300 to 500 K

For gallium nitride take the rough typical constants $e_{31}=-0.5$ and $e_{33}=0.9$ C/m², $\alpha_a=4.0\times10^{-6}$ and $\alpha_c=3.5\times10^{-6}$ K$^{-1}$. For the clamped coefficient take $p_{\rm cl}=3.0$ µC/(m² K), a round value of plausible size and not a measurement. Its positive sign is also an assumption; with $-3.0$ the free coefficient below would be $-3.85$ instead of 2.15. The expansion terms, in µC/(m² K), are

$$2(-0.5)(4.0)=-4.00,\qquad0.9(3.5)=3.15.$$

Therefore

$$p_{\rm free}=3.00-4.00+3.15=2.15\ \text{µC/(m² K)}.$$

With this coefficient held constant over 200 K,

$$\Delta D=2.15\times200=430\ \text{µC/m²}=0.043\ \text{µC/cm²}.$$

Division by the elementary charge gives $2.7\times10^{11}$ charges per cm².

The near cancellation makes the result sensitive to its inputs. A change of 0.1 C/m² in $e_{31}$ shifts $p_{\rm free}$ by 0.80 µC/(m² K), more than a third of its value. The area convention matters less if $P_3$ is counted from a zinc-blende reference, for which a rough value is $-0.03$ C/m²; then $2\alpha_aP_3=-0.24$ µC/(m² K).

### The wide temperature interval

The constant coefficient is itself an approximation. In the model crystal the thermal force on a coordinate $x$ comes from the vibrational free energy. For one mode,

$$\frac{\partial}{\partial x}\left[k_BT\ln\left(2\sinh\frac{\hbar\omega}{2k_BT}\right)\right]=\frac{\partial\ln\omega}{\partial x}\,\frac{\hbar\omega}2\coth\frac{\hbar\omega}{2k_BT}.$$

The last factor, $(\hbar\omega/2)\coth(\hbar\omega/2k_BT)$, is the mean energy $U(T)$ of the oscillator. If one quantum dominates and displacements respond linearly to these forces, all thermal displacements follow $U(T)$, and so does $D$. The mean coefficient between $T_1$ and $T_2$, divided by its value at $T_1$, is then

$$r=\frac{U(T_2)-U(T_1)}{(T_2-T_1)\,U'(T_1)}.$$

For the 60 meV quantum of the model this gives $r=1.19$ between 300 and 500 K. The charge of the fully relaxed crystal gives 1.18.

For gallium nitride a rough mean quantum of 50 meV gives $r=1.13$. If the clamped coefficient and both expansion coefficients grow together in this way, the charge rises from 0.043 to about 0.049 µC/cm². A real crystal has many vibrational energies, and its near cancellation could shift if the terms grow at different rates, so this is an estimate of size.

### Open electrodes and mobile charge

If the wire is cut, no charge can reach the electrodes and a field builds up. With permittivity $\epsilon$, zero net displacement change requires $p\,\Delta T+\epsilon E=0$. For a relative permittivity of 10 and the free coefficient above, the field has magnitude 0.049 MV/cm. This is below two per cent of a breakdown field of roughly 3 MV/cm; with $p_{\rm cl}=-3.0$ µC/(m² K) it would be about three per cent.

The field also strains the crystal. Consider the axial part, with in-plane strain held. The stress relation derived above gives $\sigma_3=C_{33}\varepsilon_3-e_{33}E=0$ for the extra strain, so $\varepsilon_3=e_{33}E/C_{33}$. This strain contributes the charge

$$e_{33}\varepsilon_3=\frac{e_{33}^2}{C_{33}}E.$$

It acts as an addition $e_{33}^2/C_{33}$ to the permittivity. With $C_{33}=400$ GPa the addition is 2.3 per cent, and the field falls by about that fraction if the value 10 is taken as the permittivity at fixed strain; a permittivity measured on a free crystal already contains this addition. Releasing the plane as well would add a further contribution, of similar size for typical elastic constants.

Mobile carriers and ionized donors can also balance the slow change of bound charge. At a density of $10^{16}$ cm$^{-3}$, a donor layer about 270 nm thick contains $2.7\times10^{11}$ donors per cm². Over such distances the field of a lightly doped layer can differ strongly from the open-electrode estimate, which assumes an insulator.

### Beside a real transistor

The expansion and piezoelectric constants used for gallium nitride are typical in size, while the clamped coefficient is the least certain input, in sign as well as size. Of the two departures from a free crystal with a constant coefficient sized here, constraint in the plane by a silicon substrate changes the coefficient more than its growth with temperature does. This depends on the substrate: the effect of constraint is proportional to $\alpha_a-\alpha_s$, so it becomes the smaller one when the two expansions match within a few times $10^{-7}$ K$^{-1}$, and it changes sign when the substrate expands more than the film. For a film that follows silicon without bending, take $\alpha_s=2.6\times10^{-6}$ K$^{-1}$, $C_{13}=100$ GPa and $C_{33}=400$ GPa, all rough. The difference formula gives $2(1.4)(0.225+0.5)=2.03$ µC/(m² K), so the coefficient rises from 2.15 to 4.18. At constant coefficients the charge over 200 K becomes 0.084 µC/cm², nearly twice the free value. The difference of 2.03 does not depend on $p_{\rm cl}$, but the ratio does: with $p_{\rm cl}=-3.0$ the coefficient would go from $-3.85$ to $-1.82$, and the substrate would roughly halve the charge. A rough electron density in a gallium nitride transistor channel is $10^{13}$ cm$^{-2}$, so the free-face change of $2.7\times10^{11}$ cm$^{-2}$ is about three per cent of it; with $p_{\rm cl}=-3.0$ the change would have the opposite sign and be about five per cent. This comparison sets a scale and does not predict the channel density. At an interface the bound charge is the lower layer's polarization minus the upper layer's, and its change requires the coefficients of both layers.

A hot channel surrounded by cooler crystal is neither free nor uniformly clamped. Its local strains must first be found from elasticity; then $dD=p_{\rm cl}\,dT+e_{31}(d\varepsilon_1+d\varepsilon_2)+e_{33}\,d\varepsilon_3$ gives the local axial charge response at zero field, provided that effects of strain gradients are small. Shear strains can also produce in-plane polarization, which this relation does not include. Inserting the free expansion coefficients there would assign the crystal strains that its surroundings prevent. The numerical output below lists the values for both crystals.

## Table of computed values

```
MODEL CRYSTAL (round parameters), T0 = 300 K
a, c = 3.1973, 5.2476 A; u = 0.37627
P3 = -0.01240 C/m2
alpha_a, alpha_c = 5.6820, 4.5876 1e-6/K
e31, e32 (proper) = -0.61225, -0.61225 C/m2
e33 = 1.23293 C/m2
e31 improper = -0.59985 C/m2
C13, C33 = 63.7, 351.3 GPa
p clamped = 3.84726 uC/m2K
2 e31 alpha_a = -6.95764 uC/m2K
e33 alpha_c = 5.65617 uC/m2K
p free, formula = 2.54579 uC/m2K
p free, direct = 2.54579 uC/m2K
p free, from entropy = 2.54579 uC/m2K
p clamped, from entropy = 3.84726 uC/m2K
dP3/dT, direct = 2.68669 uC/m2K
film, alpha_s = alpha_a/2: direct 7.29426 uC/m2K
film, formula = 7.29426 uC/m2K
mean p 300-500 K over p(300 K): direct 1.1801
same ratio from heat capacity: 1.1868
GaN (rough constants), 300 to 500 K
e31, e33 = -0.50, 0.90 C/m2
alpha_a, alpha_c = 4.0, 3.5 1e-6/K
p clamped = 3.00 uC/m2K
in-plane term = -4.00 uC/m2K
axial term = 3.15 uC/m2K
p free = 2.15 uC/m2K
charge = 0.0430 uC/cm2 = 2.68e+11 e/cm2
Si alpha = 2.6 1e-6/K; C13, C33 = 100, 400 GPa
p of film on Si = 4.18 uC/m2K
film charge = 0.0836 uC/cm2
P3 = -0.03 C/m2; 2 alpha_a P3 = -0.24 uC/m2K
a = 3.19 A; branch step of P3 = 1.82 C/m2
2 alpha_a * branch step = 14.5 uC/m2K
vibrational quantum = 50 meV; mean growth factor = 1.128
relative permittivity = 10; open-circuit field = 0.0486 MV/cm
e33^2/(C33 eps) = 0.0229
donors 1e+16 cm-3 screen it within 268 nm
0.1 C/m2 change of e31 shifts p free by 0.80 uC/m2K
```
